# Skewness of Telegraph Current: One Trap, Several Traps, Real Records

Suppose a current is 1 for one fifth of the time and 0 for the rest. Its mean is 0.2. In the high state it lies 0.8 above the mean, and in the low state 0.2 below. The variance is therefore $0.2(0.8)^2+0.8(0.2)^2=0.16$, and the mean cubed deviation is $0.2(0.8)^3-0.8(0.2)^3=0.096$. The skewness, which is the third central moment divided by the 3/2 power of the variance, is $0.096/0.16^{3/2}=1.5$. It is positive because the rare excursions go upward. Nothing in this calculation asked how often the current switched. Doubling the step would multiply the third moment by 8 and the 3/2 power of the variance by 8 as well, so the ratio would stay at 1.5.

The same reasoning covers any stationary, noiseless current with two levels, $I_H>I_L$. Such a current arises in a small transistor when one oxide trap captures and releases a carrier. Let $p$ be the probability of the high current, with $0<p<1$, and write

$$I(t)=I_L+\Delta I\,s(t),\qquad \Delta I=I_H-I_L>0,$$

where $s=1$ in the high state and $s=0$ in the low state. Since $\langle s\rangle=p$, the mean current is $I_L+p\,\Delta I$. The deviation from it is $(1-p)\Delta I$ with probability $p$, and $-p\,\Delta I$ with probability $1-p$. The variance is

$$\mu_2=\Delta I^2\left[p(1-p)^2+(1-p)p^2\right]=\Delta I^2\,p(1-p),$$

because the common factor $p(1-p)$ leaves $(1-p)+p=1$. In the third moment the low state contributes with a minus sign:

$$\mu_3=\Delta I^3\left[p(1-p)^3-(1-p)p^3\right]=\Delta I^3\,p(1-p)\left[(1-p)^2-p^2\right].$$

The last bracket is a difference of squares, $(1-p-p)(1-p+p)=1-2p$. Dividing by $\mu_2^{3/2}$ cancels $\Delta I^3$ and gives

$$\gamma=\frac{\mu_3}{\mu_2^{3/2}}=\frac{1-2p}{\sqrt{p(1-p)}}.$$

The skewness vanishes at $p=1/2$ and changes sign when $p$ and $1-p$ are exchanged. For $p\to0$ it grows as $1/\sqrt p$, and for $p\to1$ it tends to $-1/\sqrt{1-p}$: a rarely visited level lies many standard deviations from the mean.

The switching kinetics enter through $p$ alone. If the high and low dwells have finite means $\tau_H$ and $\tau_L$, a long record of $N$ cycles contains a high time close to $N\tau_H$ in a total close to $N(\tau_H+\tau_L)$. Thus

$$p=\frac{\tau_H}{\tau_H+\tau_L},\qquad \gamma=\frac{\tau_L-\tau_H}{\sqrt{\tau_H\tau_L}}.$$

The second form follows from $1-2p=(\tau_L-\tau_H)/(\tau_H+\tau_L)$ and $\sqrt{p(1-p)}=\sqrt{\tau_H\tau_L}/(\tau_H+\tau_L)$. The shape of the dwell distributions is absent. As an illustration, take mean dwells of 2 ms high and 8 ms low, so that $p=0.2$. Random records of 200,000 cycles, each sampled at a million evenly spaced times, gave skewness 1.509 for exponential dwells, 1.500 for gamma-distributed dwells of shape 0.5, and 1.498 for dwells uniform between zero and twice their mean. A trap with hidden internal states obeys the same law if its states share just two currents: $p$ is then the summed probability of all the high-current states.

A measured skewness can be turned back into an occupation. Put $u=1-2p$. Then $4p(1-p)=1-u^2$, so $\gamma=2u/\sqrt{1-u^2}$. Squaring gives $\gamma^2(1-u^2)=4u^2$, hence $u^2=\gamma^2/(4+\gamma^2)$. Since $u$ and $\gamma$ have the same sign,

$$p=\frac12\left(1-\frac{\gamma}{\sqrt{4+\gamma^2}}\right).$$

For $\gamma=1.5$ the square root is 2.5, and $p=(1-0.6)/2=0.2$. This inversion presupposes two levels, a condition that the fourth moment can test. Let $z$ be the deviation of the current from its mean divided by its standard deviation, so that $\langle z\rangle=0$, $\langle z^2\rangle=1$, $\langle z^3\rangle=\gamma$ and $\langle z^4\rangle=K$, the full kurtosis. Expanding a square gives

$$\begin{aligned}
\left\langle(z^2-\gamma z-1)^2\right\rangle
&=K+\gamma^2+1-2\gamma^2-2\\
&=K-\gamma^2-1\ge0.
\end{aligned}$$

The term $+2\gamma z$ in the expansion averages to zero. Equality requires $z$ to be a root of $z^2-\gamma z-1=0$ with probability one, which allows at most two levels. Conversely, a two-level current has $z=\sqrt{(1-p)/p}$ and $z=-\sqrt{p/(1-p)}$. Their product is $-1$ and their sum is $\gamma$, so they are the two roots. For $p=0.2$ this gives $K=1.5^2+1=3.25$. A clearly positive $K-\gamma^2-1$ reveals further levels, added noise, or smoothing of the steps by a filter.

With several traps, occupation alone no longer fixes the skewness. Suppose that the traps are independent and that their steps $a_i$ add. For two independent currents with deviations $x$ and $y$ from their means,

$$\langle(x+y)^3\rangle=\langle x^3\rangle+3\langle x^2\rangle\langle y\rangle+3\langle x\rangle\langle y^2\rangle+\langle y^3\rangle=\langle x^3\rangle+\langle y^3\rangle,$$

because $\langle x\rangle=\langle y\rangle=0$. The variances add for the same reason. Adding one trap at a time gives

$$\gamma=\frac{\sum_i a_i^3\,p_i(1-p_i)(1-2p_i)}{\left[\sum_i a_i^2\,p_i(1-p_i)\right]^{3/2}},$$

where $p_i$ is the probability that trap $i$ is in its high-current state. A common scale of all the steps cancels, but their ratios remain. Take three traps with $p_i=0.2,\,0.6,\,0.2$. Steps of 1.0, 0.4 and 0.7 give $\gamma=0.864$, whereas steps of 0.3, 1.5 and 0.7 give $\gamma=-0.251$. The occupations are the same and even the sign has changed, because in the second set the trap that is mostly high has a step large enough that its negative term, $1.5^3(0.24)(-0.2)=-0.162$, outweighs the two positive terms, which sum to 0.036. For $N$ identical traps the numerator grows as $N$ and the denominator as $N^{3/2}$, so the single-trap skewness is divided by $\sqrt N$. Nine traps with $p=0.2$ give 0.5. If the traps influence one another, these sums do not suffice in general, and the moments must be taken over the joint probabilities of all the trap states.

For a device example, take an n-channel Si/SiO$_2$ transistor with width $W=100$ nm, length $L=50$ nm, a 2 nm oxide, mobility $\mu=200$ cm$^2$/Vs, gate overdrive $V_{ov}=0.3$ V and drain bias $V_D=0.05$ V at 300 K. In the gradual-channel model, with oxide capacitance $C_{ox}$ per area,

$$I=\mu\frac WL\int_0^{V_D}C_{ox}(V_{ov}-V)\,dV=\mu\frac WL C_{ox}\left(V_{ov}V_D-\frac{V_D^2}{2}\right).$$

One electron of charge magnitude $q$ trapped at the interface, treated as a uniform sheet, lowers the overdrive by $q/(WLC_{ox})=1.86$ mV for an oxide of relative permittivity 3.9. With the mobility held fixed, only the term linear in $V_{ov}$ changes, and the current falls by

$$\Delta I=\mu\frac WL C_{ox}V_D\,\frac{q}{WLC_{ox}}=\frac{q\mu V_D}{L^2}=64.1\ \text{nA}.$$

The empty trap gives the high current, 9496 nA, and the filled trap gives 9432 nA. With the mean dwells of 2 ms and 8 ms used above, $p=2/10=0.2$. The variance is $(64.1)^2(0.16)=657$ nA$^2$, the third central moment is $(64.1)^3(0.096)=2.53\times10^4$ nA$^3$, and dividing the third moment by the 3/2 power of the variance returns $\gamma=1.5$.

A real record also contains amplifier and channel noise. If this noise is Gaussian, independent of the trap and of variance $\sigma^2$, it adds $\sigma^2$ to the variance and nothing to the third central moment. The measured skewness is then

$$\gamma_{\rm noisy}=\gamma\left(1+\frac{\sigma^2}{\mu_2}\right)^{-3/2}.$$

For 8 nA rms, $\sigma^2/\mu_2=64/657$ and the skewness falls from 1.5 to 1.30. Inverting that value as if there were no noise would give $p=0.227$ in place of 0.2. The step size, which cancelled from the ideal law, has returned through $\mu_2$: a step three times larger, with the same noise, would give 1.48.

A second independent trap does more harm here. Give it a step of 25 nA and a high-current probability of 0.75, and leave out the noise. It adds $25^2(0.1875)=117$ nA$^2$ to the variance. Its third moment is negative, $25^3(0.1875)(-0.5)=-1.46\times10^3$ nA$^3$. Both changes lower the skewness, which becomes 1.10, and the single-trap inversion would return $p=0.258$. Averaging the fourth power over the four current levels gives $K-\gamma^2-1=0.94$, far from the two-level value of zero.

Finite bandwidth acts more gently at first. Let a one-pole filter of time constant $\tau_f$ turn $s$ into an output $y$ through $\tau_f\,dy/dt=s-y$, and let the dwells now be exponential, with rates $1/\tau_L$ upward and $1/\tau_H$ downward. Define

$$\frac1{\tau_r}=\frac1{\tau_H}+\frac1{\tau_L},\qquad \nu=\frac{\tau_f}{\tau_r},\qquad M_k=\langle y^k\rangle,\qquad H_k=\langle s\,y^k\rangle.$$

In the stationary state $d\langle y^k\rangle/dt=0$, which gives $M_k=H_{k-1}$ for $k\ge1$. The average $\langle s\,y^k\rangle$ changes both through the filter and through switching. Using $s^2=s$ and $\tau_f/\tau_L=p\nu$, its stationarity reads

$$k(H_{k-1}-H_k)+p\nu M_k-\nu H_k=0.$$

Replacing $H_{k-1}$ by $M_k$ gives $H_k=M_k(k+p\nu)/(k+\nu)$. Since $M_{k+1}=H_k$,

$$M_{k+1}=M_k\,\frac{k+p\nu}{k+\nu},\qquad M_0=1.$$

Hence $M_1=p$ and $M_2=p(1+p\nu)/(1+\nu)$, and the variance of $y$ is

$$M_2-p^2=\frac{p\left[1+p\nu-p-p\nu\right]}{1+\nu}=\frac{p(1-p)}{1+\nu}.$$

The third central moment is $M_3-3pM_2+2p^3$. Over the common denominator $(1+\nu)(2+\nu)$ its numerator is $p$ times

$$\begin{aligned}
&(1+p\nu)(2+p\nu)-3p(1+p\nu)(2+\nu)+2p^2(1+\nu)(2+\nu)\\
&\quad=2-6p+4p^2=2(1-p)(1-2p).
\end{aligned}$$

The terms in $p\nu$, $p^2\nu$ and $p^2\nu^2$ cancel, with coefficients $3-3$, $-6+6$ and $1-3+2$. Dividing by the 3/2 power of the variance,

$$\gamma_{\rm filtered}=\gamma\,\frac{2\sqrt{1+\nu}}{2+\nu}=\gamma\,\frac{\sqrt{1+\nu}}{1+\nu/2}\simeq\gamma\left(1-\frac{\nu^2}{8}\right)\quad(\nu\ll1).$$

The expansion uses $\sqrt{1+\nu}\simeq1+\nu/2-\nu^2/8$, whose linear term is cancelled by the denominator. In the opposite limit, $\nu\gg1$, the result tends to $2\gamma/\sqrt\nu$: the output averages over many switches and its distribution loses its asymmetry. In the example $\tau_r=1.6$ ms. A filter with cutoff $f_c$ has $\tau_f=1/(2\pi f_c)$, so a 10 kHz cutoff lowers the skewness by about 12 parts per million of its ideal value. A 100 Hz cutoff makes $\nu$ close to 1 and lowers the skewness to 1.41.

A finite record brings a random error. For exponential dwells the correlation of $s$ decays as $p(1-p)e^{-|t|/\tau_r}$, because a departure of the occupation from $p$ relaxes at the summed rate $1/\tau_r$. The time integral of this correlation is $2p(1-p)\tau_r$. For a record of duration $T\gg\tau_r$ the measured high-time fraction $\hat p$ therefore has variance $2p(1-p)\tau_r/T$. The slope of the skewness law is

$$\frac{d\gamma}{dp}=-\frac{2}{\sqrt{p(1-p)}}-\frac{(1-2p)^2}{2[p(1-p)]^{3/2}}=-\frac{1}{2[p(1-p)]^{3/2}},$$

where $(1-2p)^2=1-4p(1-p)$ was used. Multiplying its magnitude by the standard deviation of $\hat p$ gives, for small errors,

$$\delta\gamma=\frac{\sqrt{2\tau_r/T}}{2p(1-p)}.$$

A 20 s record in the example gives $\delta\gamma=0.040$. A simulation of 1000 such records gave a scatter of 0.042, about 5% above the formula. A standard deviation estimated from 1000 records is itself uncertain by about 2%, so this single run supports the formula at the 5% level and no more closely. The noise shift of 0.20 and the second-trap shift of 0.40 both exceed this random error several times over, and a longer record would not remove them.

Temperature changes the occupation and leaves the law intact. For a trap in equilibrium with the channel beside it, the ratio of empty to filled probability is $p/(1-p)=\exp[(E_T-E_F)/k_BT]$, where $E_T$ is an effective trap energy that includes any state degeneracy and $E_F$ is the local electron Fermi level. The drain bias makes this level vary by 0.05 eV along the channel, so it must be taken at the trap's position. At 300 K, $p=0.2$ requires $E_T-E_F=k_BT\ln(1/4)=-0.036$ eV. If that separation is held fixed, heating to 358 K raises $p$ to 0.238 and lowers $\gamma$ to 1.23. In a device at fixed gate bias the separation may move, and a state degeneracy makes the effective energy $E_T$ itself depend on temperature, so this is only an estimate of the sensitivity.

The dimensions and biases are rough values for a small silicon transistor, and dwell times in such devices spread over many decades around the milliseconds chosen here. The step is uncertain as well. The low-field drift velocity $\mu V_D/L$ is already 0.2 of a rough saturation velocity of $10^7$ cm/s, and current crowding near a trap can make the step several times larger than the uniform-sheet estimate. Coulomb scattering by the trapped charge, left out above, lowers the mobility and can add tens of per cent to the step, while a trap a distance $x$ inside an oxide of thickness $t_{ox}$ has its threshold shift reduced by the factor $1-x/t_{ox}$. None of these affects the ideal 1.5, though all of them alter the noise correction and the second-trap shift, which depend on the step. Gate tunnelling, even at 1 A/cm$^2$, a generous upper bound for a 2 nm oxide at this bias, would carry only 0.05 nA, and a steady leakage shifts the levels without changing the skewness. The assumptions that matter most are those of a single active trap and a quiet background: for the disturbances chosen here, breaking them one at a time moves 1.5 to 1.10 and 1.30. An occupation should be read from the skewness only after the noise variance has been subtracted from the total variance and the record has been shown to have two levels beneath its noise. The order matters, because the 8 nA noise alone raises $K-\gamma^2-1$ to about 0.5 for a single trap. Independent Gaussian noise leaves the third central moment $\mu_3$ and the combination $\mu_4-3\mu_2^2$ unchanged, where $\mu_4$ is the fourth central moment, so both $\gamma$ and $K$ can be corrected once the noise variance is known. That variance must be measured separately and not adjusted until the test is passed: the noiseless two-trap example gives $K-\gamma^2-1=0$ if a fictitious noise of about 12 nA rms is subtracted, and taking 7 or 9 nA for the true 8 nA of the single-trap example leaves about $+0.14$ or $-0.17$.
